# The acoustic sum rule and the three zero modes at q = 0

## Result

Let $u_\alpha(l\kappa)$ be the Cartesian component $\alpha$ of the displacement of atom $\kappa$ in cell $l$ of a crystal, and let $E$ be the Born–Oppenheimer energy as a function of all displacements. The force constants are

$$\Phi_{\alpha\beta}(l\kappa,l'\kappa')=\frac{\partial^2E}{\partial u_\alpha(l\kappa)\,\partial u_\beta(l'\kappa')} .\tag{1}$$

If a common shift of all nuclei leaves $E$ unchanged, they obey the acoustic sum rule

$$\sum_{l'\kappa'}\Phi_{\alpha\beta}(l\kappa,l'\kappa')=0\qquad\text{for every } l,\kappa,\alpha,\beta .\tag{2}$$

It follows that the dynamical matrix at $\mathbf q=0$ has at least three zero eigenvalues, with the orthonormal eigenvectors

$$e^{(\beta)}_{\kappa\alpha}=\delta_{\alpha\beta}\sqrt{\frac{M_\kappa}{M_{\rm tot}}},\qquad M_{\rm tot}=\sum_\kappa M_\kappa ,\qquad \beta=x,y,z .\tag{3}$$

Here $M_\kappa$ is the mass of atom $\kappa$ and the sum runs over one cell. The displacements $e_{\kappa\alpha}/\sqrt{M_\kappa}$ are the same for all atoms. There are exactly three zero modes if the crystal is also stable against relative displacements of its sublattices, a condition made precise below.

The crystal consists of $N$ cells with periodic boundary conditions, so all sums over cells are finite. The macroscopic electric field is zero, and no external potential holds the nuclei in place.

## From translation invariance to the sum rule

The kinetic energy of the electrons does not depend on the choice of origin, and the Coulomb interactions depend on relative positions alone. If all nuclei are shifted by $\mathbf c$, shifting the electronic wavefunction by $\mathbf c$ as well restores the same energy. The ground-state energy therefore satisfies

$$E(\{\mathbf u(l\kappa)+\mathbf c\})=E(\{\mathbf u(l\kappa)\})\tag{4}$$

for every set of displacements and every $\mathbf c$. Because (4) is an identity in the displacements, both sides may be differentiated with respect to one of them. With the force $F_\alpha(l\kappa)=-\partial E/\partial u_\alpha(l\kappa)$ this gives

$$F_\alpha(l\kappa)\big|_{\{\mathbf u+\mathbf c\}}=F_\alpha(l\kappa)\big|_{\{\mathbf u\}} .\tag{5}$$

A rigid shift changes no force. Now differentiate (5) with respect to $c_\beta$ and set $\mathbf c=0$. The right side does not contain $\mathbf c$. On the left, $c_\beta$ enters through the $\beta$ component of every atom's displacement, each with unit coefficient, so the chain rule gives

$$0=\sum_{l'\kappa'}\frac{\partial F_\alpha(l\kappa)}{\partial u_\beta(l'\kappa')}=-\sum_{l'\kappa'}\Phi_{\alpha\beta}(l\kappa,l'\kappa') ,\tag{6}$$

which is (2). Equilibrium was not used: the rule also holds at configurations where the forces do not vanish. Separating the term in which both indices refer to the same atom gives

$$\Phi_{\alpha\beta}(l\kappa,l\kappa)=-\sum_{(l'\kappa')\neq(l\kappa)}\Phi_{\alpha\beta}(l\kappa,l'\kappa') .\tag{7}$$

The self term measures the restoring force on one atom when it alone moves. This force comes from the other atoms, and it must vanish when they move along.

## The dynamical matrix at q = 0

Expand now about an equilibrium structure. The forces vanish there, and to first order in the displacements

$$M_\kappa\ddot u_\alpha(l\kappa)=-\sum_{l'\kappa'\beta}\Phi_{\alpha\beta}(l\kappa,l'\kappa')\,u_\beta(l'\kappa') .\tag{8}$$

At $\mathbf q=0$ all cells move alike. Insert $u_\alpha(l\kappa)=M_\kappa^{-1/2}e_{\kappa\alpha}\cos\omega t$. The second time derivative gives a factor $-\omega^2$, and the sum over $l'$ acts on $\Phi$ alone:

$$\omega^2M_\kappa^{1/2}e_{\kappa\alpha}=\sum_{\kappa'\beta}C_{\kappa\alpha,\kappa'\beta}\,M_{\kappa'}^{-1/2}e_{\kappa'\beta},\qquad C_{\kappa\alpha,\kappa'\beta}=\sum_{l'}\Phi_{\alpha\beta}(0\kappa,l'\kappa') .\tag{9}$$

Dividing by $M_\kappa^{1/2}$ turns this into an eigenvalue problem:

$$\sum_{\kappa'\beta}D_{\kappa\alpha,\kappa'\beta}\,e_{\kappa'\beta}=\omega^2e_{\kappa\alpha},\qquad D_{\kappa\alpha,\kappa'\beta}=\frac{C_{\kappa\alpha,\kappa'\beta}}{\sqrt{M_\kappa M_{\kappa'}}} .\tag{10}$$

The matrix $D$ is real. It is also symmetric. Exchanging the order of differentiation in (1), and then shifting both cell indices by $-l'$, gives

$$\Phi_{\alpha\beta}(0\kappa,l'\kappa')=\Phi_{\beta\alpha}(l'\kappa',0\kappa)=\Phi_{\beta\alpha}(0\kappa',-l'\,\kappa),$$

and summing over $l'$ yields $C_{\kappa\alpha,\kappa'\beta}=C_{\kappa'\beta,\kappa\alpha}$. The eigenvectors can therefore be chosen real and orthonormal.

## Three zero modes

In terms of $C$, the sum rule (2) reads $\sum_{\kappa'}C_{\kappa\alpha,\kappa'\beta}=0$. Give every atom the same displacement $\mathbf c$. The corresponding mass-weighted vector is $e_{\kappa'\beta}=\sqrt{M_{\kappa'}}\,c_\beta$, and

$$\sum_{\kappa'\beta}\frac{C_{\kappa\alpha,\kappa'\beta}}{\sqrt{M_\kappa M_{\kappa'}}}\sqrt{M_{\kappa'}}\,c_\beta=\frac{1}{\sqrt{M_\kappa}}\sum_\beta c_\beta\sum_{\kappa'}C_{\kappa\alpha,\kappa'\beta}=0 .\tag{11}$$

The factor $\sqrt{M_{\kappa'}}$ in the vector cancels the one in the denominator of $D$, which is why the eigenvector carries the square roots of the masses while the displacement does not. Taking $\mathbf c$ along $x$, $y$ and $z$ gives three mutually orthogonal vectors. The squared norm of each, for unit $\mathbf c$, is $\sum_\kappa M_\kappa=M_{\rm tot}$, and dividing by $\sqrt{M_{\rm tot}}$ gives (3).

A zero eigenvalue does not describe an oscillation. For a uniform displacement $\mathbf c(t)$, equation (8) reduces to $\ddot{\mathbf c}=0$, so $\mathbf c(t)=\mathbf c_0+\mathbf v t$: the crystal rests or drifts as a whole.

**When there are exactly three.** Translation invariance guarantees three zero modes but does not exclude more. For a cell-periodic displacement $u_{\kappa\alpha}=e_{\kappa\alpha}/\sqrt{M_\kappa}$ the second-order energy per cell is

$$\frac{E_2}{N}=\frac12\sum_{\kappa\alpha,\kappa'\beta}u_{\kappa\alpha}C_{\kappa\alpha,\kappa'\beta}u_{\kappa'\beta}=\frac12\sum_{\kappa\alpha,\kappa'\beta}e_{\kappa\alpha}D_{\kappa\alpha,\kappa'\beta}e_{\kappa'\beta} .\tag{12}$$

Suppose $E_2>0$ whenever the $\mathbf u_\kappa$ are not all equal. An eigenvector with $\omega^2=0$ has $E_2=0$, so its displacements must be equal and it lies in the space spanned by (3). The remaining eigenvalues are then positive. The condition fails, for instance, when a crystal consists of two sublattices that do not interact. Each can then be shifted separately, and there are six zero modes.

The other modes at $\mathbf q=0$, called optical, can be chosen orthogonal to (3). Writing this out with $e_{\kappa\beta}=\sqrt{M_\kappa}\,u_{\kappa\beta}$ gives

$$0=\sum_\kappa\sqrt{\frac{M_\kappa}{M_{\rm tot}}}\,\sqrt{M_\kappa}\,u_{\kappa\beta}=\frac{1}{\sqrt{M_{\rm tot}}}\sum_\kappa M_\kappa u_{\kappa\beta} ,\tag{13}$$

so the centre of mass of the cell stays at rest. With one atom per cell there are no optical modes, and (2) makes the whole $3\times3$ matrix $D$ vanish.

In a polar crystal, a vibration of small but nonzero $\mathbf q$ can carry a macroscopic electric field. The statements here concern $\mathbf q=0$ at zero field, not that limit.

## A crystal with two atoms per cell

Take the CsCl structure with cubic lattice constant $a=4.0$ Å: each atom A has eight first neighbours B at the corners of a cube, and six second neighbours A along the axes. The same holds with A and B exchanged. Let $s_b$ be the change in length of bond $b$, and let $S_i$ be the sum of $s_b$ over the eight first-neighbour bonds that meet at atom $i$. The model energy is

$$E=\frac{k_1}{2}\sum_{b\,\in\,\text{first}}s_b^2+\frac{k_2}{2}\sum_{b\,\in\,\text{second}}s_b^2+\frac K2\sum_iS_i^2 ,\tag{14}$$

with $k_1=3.0$, $k_2=1.0$ and $K=0.2$ eV/Å$^2$, and masses $M_A=20$ u and $M_B=60$ u. The last term is a many-body interaction: it also couples atoms that share no bond.

To first order, a bond from $i$ to $j$ with unit vector $\mathbf n$ has $s=\mathbf n\cdot(\mathbf u_j-\mathbf u_i)$. The eight first-neighbour vectors are $(\pm1,\pm1,\pm1)/\sqrt3$. They satisfy

$$\sum_{b=1}^8\mathbf n_b=0,\qquad\sum_{b=1}^8n_{b\alpha}n_{b\beta}=\frac83\,\delta_{\alpha\beta} ,\tag{15}$$

because each squared component is $1/3$ and the mixed products cancel in pairs.

**Cancellation for one atom.** Move a single atom A along $x$.

- Its eight first-neighbour bonds contribute $8k_1/3=8.0$ eV/Å$^2$ to the self term.
- The two second-neighbour bonds along $x$ contribute $2k_2=2.0$ eV/Å$^2$; the other four do not change length to first order.
- In the many-body term, $S$ of the moved atom vanishes by the first relation in (15), while each of the eight neighbours B sees one changed bond. Together they contribute $8K/3=0.533$ eV/Å$^2$.

The self term is $10.533$ eV/Å$^2$. The numerical second derivatives of the energy of a 54-atom supercell give the same value, and they give $-8.000$ for the sum over all atoms B and $-2.533$ for the sum over all other atoms A. The total is $10.533-8.000-2.533=0$.

The rule was also tested with all atoms displaced at random. The largest force component on the chosen atom was then $0.74$ eV/Å, yet its row sums still vanished to within rounding.

**Frequencies.** Let each sublattice move rigidly. Second-neighbour bonds join atoms of the same sublattice and do not stretch, and every $S_i$ vanishes by (15). The first-neighbour bonds alone contribute:

$$C_{AA}=C_{BB}=-C_{AB}=\frac{8k_1}{3}=8.0\ \text{eV/Å}^2\tag{16}$$

for each Cartesian direction, with no coupling between directions. Division by the masses gives, for one direction,

$$D=\begin{pmatrix}8/20&-8/\sqrt{1200}\\-8/\sqrt{1200}&8/60\end{pmatrix}=\begin{pmatrix}0.4000&-0.2309\\-0.2309&0.1333\end{pmatrix}\frac{\text{eV}}{\text{Å}^2\,\text{u}} .\tag{17}$$

The vector (3) is $(\sqrt{20/80},\sqrt{60/80})=(0.5000,0.8660)$. The first row of $D$ applied to it gives $0.4000\times0.5000-0.2309\times0.8660=0$ and the second gives $-0.2309\times0.5000+0.1333\times0.8660=0$, to the digits shown. The vector with equal components is not an eigenvector of zero frequency: the first row gives a result proportional to $0.4000-0.2309\neq0$.

Since one eigenvalue is zero, the other equals the trace:

$$\omega_{\rm opt}^2=\frac{8k_1}{3}\left(\frac1{M_A}+\frac1{M_B}\right)=0.4000+0.1333=0.5333\ \frac{\text{eV}}{\text{Å}^2\,\text{u}} .\tag{18}$$

This corresponds to $\omega_{\rm opt}/2\pi=11.42$ THz, or $381$ cm$^{-1}$. It occurs three times, once per direction. By (13), $u_A/u_B=-M_B/M_A=-3$: the light atom moves three times as far, in the opposite direction.

The computed acoustic frequencies are below $10^{-6}$ THz in magnitude. Setting $k_1=K=0$ removes the interaction between the sublattices, and the computation then finds six zero modes, as argued above.

If $M_B$ grows without limit, (18) tends to $8k_1/(3M_A)$, the squared angular frequency of the whole A sublattice moving rigidly against a fixed B sublattice. A single atom A moving with all other atoms fixed would instead feel the full self term of $10.533$ eV/Å$^2$, since its second-neighbour bonds and the many-body term would then contribute. The acoustic mode remains at zero for every finite $M_B$, with equal displacements of both atoms.

## How the electrons satisfy the rule

Density functional perturbation theory obtains the force constants from the response of the electron density, and there the sum rule appears as a cancellation between two terms. One dimension suffices to show it. Let atom $\kappa$ at $\tau_\kappa$ contribute the periodic potential $V_\kappa(x-\tau_\kappa)$, let $V=\sum_\kappa V_\kappa$, and let $n(x)$ be the ground-state electron density. A gap between occupied and empty states ensures that $n$ varies smoothly with $\tau_\kappa$.

Because the electronic energy is stationary with respect to the electronic state, its first derivative contains only the explicit change of the potential: $\partial E_{\rm el}/\partial\tau_\kappa=\int n\,(\partial V/\partial\tau_\kappa)\,dx$. A second differentiation acts on both factors:

$$C^{\rm el}_{\kappa\kappa'}=\int\frac{\partial V}{\partial\tau_\kappa}\frac{\partial n}{\partial\tau_{\kappa'}}\,dx+\int n\,\frac{\partial^2V}{\partial\tau_\kappa\partial\tau_{\kappa'}}\,dx .\tag{19}$$

Call these the response term and the static term. Let primes on $V_\kappa$ and $n$ denote derivatives with respect to $x$. Then $\partial V/\partial\tau_\kappa=-V_\kappa'$, and the second derivative of $V$ is $\delta_{\kappa\kappa'}V_\kappa''$. When all atoms shift together, the density shifts with them, $n(x)\to n(x-c)$, so

$$\sum_{\kappa'}\frac{\partial n}{\partial\tau_{\kappa'}}=-n' .\tag{20}$$

Summing (19) over $\kappa'$ therefore gives

$$\sum_{\kappa'}C^{\rm el}_{\kappa\kappa'}=\int\left(V_\kappa'\,n'+n\,V_\kappa''\right)dx=\int\left(nV_\kappa'\right)'dx=0 ,\tag{21}$$

the last step because $nV_\kappa'$ is periodic. Only the stationarity of the energy and the rigid shift of the density were used, so the argument holds for self-consistent Kohn–Sham electrons too, provided the energy functional as evaluated is itself unchanged by the shift. If the exchange-correlation energy is summed over a grid of points that does not move with the atoms, (4) and (20) hold only approximately. The rule is then violated even when no state is left out, by an amount that falls as the grid is refined. The repulsion between the nuclei depends on their separations and satisfies the rule by itself.

For independent electrons with two per state, first-order perturbation theory gives

$$\frac{\partial n}{\partial\tau_\kappa}=4\,{\rm Re}\sum_{v}\sum_{c}\psi_v^*\psi_c\,\frac{\langle c|\partial V/\partial\tau_\kappa|v\rangle}{\varepsilon_v-\varepsilon_c} ,\tag{22}$$

where $v$ runs over occupied and $c$ over empty states. Mixing among occupied states drops out, since the contributions of each pair have opposite real parts. To see how (20) arises here, let $H$ be the Hamiltonian and note that $[d/dx,H]=V'$. Hence $\langle c|V'|v\rangle=(\varepsilon_v-\varepsilon_c)\langle c|d/dx|v\rangle$. With $\sum_\kappa\partial V/\partial\tau_\kappa=-V'$, the summed first-order change of $\psi_v$ is

$$-\sum_c\psi_c\,\langle c|\tfrac{d}{dx}|v\rangle .\tag{23}$$

This is minus the gradient of $\psi_v$, apart from its occupied part, which does not affect the density. If some empty states are left out, part of the gradient is missing and (20) is no longer guaranteed. For these independent electrons a finite set of plane waves does no such harm, provided all empty states within the set are kept: $d/dx$ does not lead out of the set, so the commutator relation holds inside it.

As an example, take a cell of length 8.0 bohr with two Gaussian wells of depths 1.5 and 1.0 hartree, standard deviation 0.8 bohr and centres at 1.0 and 4.5 bohr, six independent electrons in cell-periodic states, and 41 plane waves. For the first well, in hartree/bohr$^2$, the static term is $1.2022$ and the response terms are $-1.2707$ and $0.0685$. Their sum is

$$1.2022-1.2707+0.0685=0.0000 .$$

For the second well the sum is $0.6357+0.0685-0.7042=0.0000$. With only the two lowest empty states retained, the row sums become $0.449$ and $0.226$ hartree/bohr$^2$, more than a third of the respective static terms.

## What a violated sum rule does to the frequencies

Suppose approximate force constants give $\sum_{\kappa'}C_{\kappa\alpha,\kappa'\beta}=\delta_\kappa\,\delta_{\alpha\beta}$, with small numbers $\delta_\kappa$ in place of zero, and a symmetric $C$. The expectation value of $D$ in the normalized uniform vector (3) is

$$\sum_{\kappa\kappa'}\sqrt{\frac{M_\kappa}{M_{\rm tot}}}\,\frac{C_{\kappa\beta,\kappa'\beta}}{\sqrt{M_\kappa M_{\kappa'}}}\sqrt{\frac{M_{\kappa'}}{M_{\rm tot}}}=\frac{1}{M_{\rm tot}}\sum_\kappa\delta_\kappa .\tag{24}$$

To first order in the errors this is the spurious $\omega^2$ of the acoustic mode. By the variational principle it is also an upper bound on the lowest eigenvalue. If $\sum_\kappa\delta_\kappa<0$, the lowest eigenvalue is therefore negative, and a stable crystal appears to have an imaginary frequency.

In the CsCl model, raise both self terms by 1%. Then $\delta_A=\delta_B=0.1053$ eV/Å$^2$, and (24) gives $0.2106/80=0.00263$ eV/(Å$^2$ u). Scaling from the optical mode,

$$\frac{\omega}{2\pi}\approx11.42\,\sqrt{\frac{0.00263}{0.5333}}\ \text{THz}\approx0.80\ \text{THz} .\tag{25}$$

Diagonalization gives $0.8016$ THz, slightly below the unrounded estimate of $0.8022$ THz, as the bound requires. An error of 1% in the self terms thus produces a frequency of about 7% of the optical one, because the frequency is the square root of the eigenvalue.

The remedy is to discard the computed self terms and define them by (7). In this example it restores the three zero modes and the optical frequency, since only the self terms were wrong. Errors in the other force constants would remain, and the self block obtained from them need not be symmetric in $\alpha$ and $\beta$; that symmetry must then be imposed together with the sum rule. The numerical output below lists the values for both examples.

## Table of computed values

```
lattice constant a = 4.0 angstrom; supercell atoms = 54
k1 = 3.0, k2 = 1.0, many-body constant = 0.2 eV/angstrom^2
masses: M_A = 20.0 u, M_B = 60.0 u
atom A, xx: self term = 10.5333 eV/angstrom^2
atom A, xx: sum over all B atoms = -8.0000 eV/angstrom^2
atom A, xx: sum over other A atoms = -2.5333 eV/angstrom^2
largest row sum at equilibrium = 5.1e-15 eV/angstrom^2
displaced crystal: largest force on atom A = 0.740 eV/angstrom
displaced crystal: largest row sum = 5.3e-13 eV/angstrom^2
C(q=0) xx: AA = 8.0000, AB = -8.0000, BB = 8.0000 eV/angstrom^2
D(q=0) xx: AA = 0.40000, AB = -0.23094, BB = 0.13333 eV/angstrom^2/u
acoustic eigenvector: A = 0.5000, B = 0.8660
largest |acoustic frequency| = 1.7e-07 THz
optical eigenvalue = 0.53333 eV/angstrom^2/u (formula 0.53333)
optical frequencies = 11.417, 11.417, 11.417 THz
optical wavenumber = 380.8 cm^-1
zero modes without A-B interaction = 6
self-term error = 1 percent
row sums with error: A = 0.1053, B = 0.1053 eV/angstrom^2
spurious acoustic frequency = 0.8016 THz
estimate from row sums = 0.8022 THz
after cure: largest |acoustic| = 1.2e-07 THz
1D cell: length = 8.0 bohr, well width = 0.8 bohr
1D wells: depths = 1.5, 1.0 hartree; centres = 1.0, 4.5 bohr
1D: electrons = 6, plane waves = 41, gap = 0.6995 hartree
1D well 1: static term = 1.20216 hartree/bohr^2
1D well 1: response row = -1.27066, 0.06850 hartree/bohr^2
1D well 1: row sum, 2 empty states = 0.44918 hartree/bohr^2
1D well 2: static term = 0.63566 hartree/bohr^2
1D well 2: response row = 0.06850, -0.70416 hartree/bohr^2
1D well 2: row sum, 2 empty states = 0.22588 hartree/bohr^2
1D: largest full row sum = 9.0e-16 hartree/bohr^2
1D: perturbation theory minus energy differences, largest = 7.3e-08 hartree/bohr^2
1D: largest |dn/dx| = 0.5603 bohr^-2
1D: largest error of summed density response = 1.9e-15 bohr^-2
```
